# When Neutralization Drops Out of Acid and Quencher Diffusion in Resist: test program

```python
"""
Acid A and base quencher B in a baked resist neutralize one to one:
    dA/dt = D_A A'' - R,    dB/dt = D_B B'' - R,    u = A - B.
Result under test: for D_A = D_B = D, u obeys u_t = D u'' for any rate R.
For a grating A(x,0) = a(1 + m cos(q x)), B(x,0) = b this gives
    u = a - b + a m exp(-D q^2 t) cos(q x).
For D_A != D_B the evolution of u depends on B, and so on the rate law.
Lengths in nm, times in s, concentrations in 1/nm^3, D in nm^2/s.
The neutral line is the position where u = 0. Both species are integrated
separately by finite volumes on half a period with no-flux ends.
"""
import numpy as np
from scipy.integrate import solve_ivp, simpson
from scipy import constants as const

pitch, a, m, b = 80.0, 0.04, 0.8, 0.03
D, D_slow, k_neut, t_bake = 1.0, 0.2, 10.0, 60.0
q = 2 * np.pi / pitch
n_cells = 80
h = pitch / 2 / n_cells
x = (np.arange(n_cells) + 0.5) * h
x_faces = np.arange(1, n_cells) * h
acid0 = a * (1 + m * np.cos(q * x))
base0 = np.full(n_cells, b)


def diffusion(c, diffusivity):
    flux = diffusivity * np.diff(c) / h
    return np.diff(np.concatenate(([0.0], flux, [0.0]))) / h


def simulate(rate, DA, DB, times=(0.0, t_bake), A0=acid0, B0=base0,
             loss=0.0, bases_per_acid=1):
    """Return A and B, each with shape (cells, times)."""
    y0 = np.empty(2 * n_cells)
    y0[0::2], y0[1::2] = A0, B0

    def rhs(t, y):
        A, B = y[0::2], y[1::2]
        r = rate(A, B, t)
        dy = np.empty_like(y)
        dy[0::2] = diffusion(A, DA) - r - loss * A
        dy[1::2] = diffusion(B, DB) - bases_per_acid * r
        return dy

    sol = solve_ivp(rhs, (times[0], times[-1]), y0, method="LSODA",
                    t_eval=times, rtol=1e-9, atol=1e-12, lband=2, uband=2)
    assert sol.success
    return sol.y[0::2], sol.y[1::2]


def second_order(k):
    return lambda A, B, t: k * A * B


def u_formula(t, diffusivity=D):
    return a - b + a * m * np.exp(-diffusivity * q**2 * t) * np.cos(q * x)


def line_formula(t, diffusivity=D):
    return np.arccos(-(a - b) / (a * m) * np.exp(diffusivity * q**2 * t)) / q


def line_from_profile(u):
    i = np.where((u[:-1] > 0) & (u[1:] <= 0))[0][0]
    return x[i] + h * u[i] / (u[i] - u[i + 1])


def first_mode(c):
    return 2 * np.mean(c * np.cos(q * x)[:, None], axis=0)


# Equal diffusivities: four unlike rate laws, one common difference u
laws = {
    "second order": second_order(k_neut),
    "saturating": lambda A, B, t: k_neut * A * B / (1 + A / 0.01),
    "third order": lambda A, B, t: 500.0 * A**2 * B,
    "patchy, fading": lambda A, B, t: k_neut * A * B
    * (1 + 0.9 * np.sin(0.3 * x)) * np.exp(-t / 20),
}
amplitude0 = a * m
law_error, acid_left = {}, {}
for name, law in laws.items():
    A, B = simulate(law, D, D)
    law_error[name] = np.max(abs(A[:, -1] - B[:, -1] - u_formula(t_bake))) / amplitude0
    acid_left[name] = A[:, -1].mean()
    assert law_error[name] < 1e-4
assert max(acid_left.values()) - min(acid_left.values()) > 2e-4

# Neutral line, lower bound on the acid, and the fast-neutralization limit.
# The 0.5 nm cells do not resolve the reaction zone at k = 1e3 and 1e5: the
# converged excesses are about 0.00073 and 0.00016 nm^-3, falling as k^(-1/3).
A_ref, B_ref = simulate(second_order(k_neut), D, D)
u_ref = A_ref[:, -1] - B_ref[:, -1]
line_ref = line_from_profile(u_ref)
line_end = line_formula(t_bake)
assert abs(line_ref - line_end) < 0.01
acid_at_line = np.interp(line_ref, x, A_ref[:, -1])
excess = []
for k in (k_neut, 1e3, 1e5):
    A, B = simulate(second_order(k), D, D)
    gap = A[:, -1] - np.maximum(A[:, -1] - B[:, -1], 0)
    assert gap.min() > -1e-9
    excess.append(gap.max())
assert excess[0] > 2 * excess[1] > 4 * excess[2]

# Time at which the neutral line disappears
t_vanish = np.log(a * m / abs(a - b)) / (D * q**2)
A, B = simulate(second_order(k_neut), D, D,
                times=(0.0, 0.98 * t_vanish, 1.02 * t_vanish))
assert (A - B)[:, 1].min() < 0 < (A - B)[:, 2].min()

# Two bases per acid: 2A - B closes, A - B does not
A, B = simulate(second_order(k_neut), D, D, bases_per_acid=2)
decay = np.exp(-D * q**2 * t_bake)
two_to_one = 2 * a - b + 2 * a * m * decay * np.cos(q * x)
assert np.max(abs(2 * A[:, -1] - B[:, -1] - two_to_one)) < 1e-4 * 2 * amplitude0
stoich_error = np.max(abs(A[:, -1] - B[:, -1] - u_formula(t_bake))) / amplitude0
assert stoich_error > 0.05

# Same u, different A and B: the rates of change of u differ if D_A != D_B
w0, dt = 0.01, 0.01
w = w0 * (1 + np.cos(q * x))


def rate_gap(DB):
    end = []
    for extra in (0 * w, w):
        A, B = simulate(second_order(k_neut), D, DB, times=(0.0, dt),
                        A0=acid0 + extra, B0=base0 + extra)
        end.append(first_mode(A - B)[-1])
    return (end[1] - end[0]) / dt


gap_unequal, gap_equal = rate_gap(D_slow), rate_gap(D)
gap_formula = -(D - D_slow) * q**2 * w0
assert abs(gap_unequal / gap_formula - 1) < 0.02
assert abs(gap_equal / gap_formula) < 0.01

# Slow base: the first cosine amplitude of u is driven by that of the base
times = np.linspace(0, t_bake, 241)
A, B = simulate(second_order(k_neut), D, D_slow, times=times)
u1, B1 = first_mode(A - B), first_mode(B)
memory = simpson(np.exp(-D * q**2 * (t_bake - times)) * B1, x=times)
u1_formula = amplitude0 * decay - (D - D_slow) * q**2 * memory
assert abs(u1[-1] / u1_formula - 1) < 1e-3
assert B1[-1] < 0 and u1[-1] > 1.02 * amplitude0 * decay

# Slow base: u now depends on the rate constant; instantaneous limit.
# The 0.5 nm cells understate the distance to this limit at large k: at
# k = 1e5 it rises to about 0.009 on finer cells.
def nonlinear_rhs(t, u):
    return diffusion(np.where(u > 0, D * u, D_slow * u), 1.0)


limit = solve_ivp(nonlinear_rhs, (0, t_bake), acid0 - base0, method="LSODA",
                  t_eval=[t_bake], rtol=1e-9, atol=1e-12, lband=1, uband=1)
assert limit.success
u_limit = limit.y[:, -1]
slow_line, slow_mode, limit_error = {}, {}, {}
for k in (0.0, k_neut, 1e3, 1e5):
    A, B = simulate(second_order(k), D, D_slow)
    u = A[:, -1] - B[:, -1]
    slow_line[k] = line_from_profile(u)
    slow_mode[k] = first_mode((A - B))[-1]
    limit_error[k] = np.max(abs(u - u_limit)) / amplitude0
    if k == 0.0:
        assert np.max(abs(u - u_formula(t_bake))) < 1e-4 * amplitude0
assert limit_error[k_neut] > limit_error[1e3] > limit_error[1e5]
assert limit_error[1e5] < 0.01

# Neglected effects, as displacements of the neutral line
loss_rate = 1e-3
A, B = simulate(second_order(k_neut), D, D, loss=loss_rate)
shift_loss = line_from_profile(A[:, -1] - B[:, -1]) - line_ref
D_profile = D * (1 + 0.5 * np.cos(q * x_faces))
A, B = simulate(second_order(k_neut), D_profile, D_profile)
shift_profile = line_from_profile(A[:, -1] - B[:, -1]) - line_ref
T_bake, E_act = const.zero_Celsius + 110.0, 1.0
kB_eV = const.k / const.e
D_ratio = np.exp(E_act / kB_eV * (1 / T_bake - 1 / (T_bake + 1)))
shift_kelvin = line_formula(t_bake, D * D_ratio) - line_end

# Noise of u at the neutral line from random initial placement
density_seen = a + b + a * m * np.cos(q * line_end) * np.exp(-D * q**2 * t_bake / 2)
noise = np.sqrt(density_seen / (8 * np.pi * D * t_bake) ** 1.5)
slope = q * amplitude0 * decay * np.sin(q * line_end)
rng = np.random.default_rng(7)
half_box, samples = 36.0, []
volume = (2 * half_box) ** 3


def smeared_sum(points):
    weights = np.exp(-np.sum(points**2, axis=0) / (4 * D * t_bake))
    return weights.sum() / (4 * np.pi * D * t_bake) ** 1.5


for _ in range(400):
    acids = rng.uniform(-half_box, half_box, (3, rng.poisson(a * (1 + m) * volume)))
    keep = (1 + m * np.cos(q * (line_end + acids[0]))) / (1 + m)
    acids = acids[:, rng.random(acids.shape[1]) < keep]
    bases = rng.uniform(-half_box, half_box, (3, rng.poisson(b * volume)))
    samples.append(smeared_sum(acids) - smeared_sum(bases))
noise_sampled = np.std(samples, ddof=1)
assert abs(noise_sampled / noise - 1) < 0.15
assert abs(np.mean(samples)) < 5 * noise / np.sqrt(len(samples))

to_molar = 1e24 / const.N_A
print(f"pitch {pitch:.0f} nm, bake time {t_bake:.0f} s, bake T {T_bake:.2f} K")
print(f"mean acid a {a:.3f} nm^-3 = {a * to_molar:.4f} mol/L")
print(f"base b {b:.3f} nm^-3 = {b * to_molar:.4f} mol/L, modulation m {m:.1f}")
print(f"D {D:.1f} nm^2/s, neutralization constant {k_neut:.0f} nm^3/s")
print(f"wavenumber q {q:.5f} nm^-1")
print(f"diffusion length sqrt(2Dt) {np.sqrt(2 * D * t_bake):.2f} nm")
print(f"exponent D q^2 t {D * q**2 * t_bake:.4f}, decay factor {decay:.4f}")
print(f"amplitude of u: start {amplitude0:.4f}, end {amplitude0 * decay:.5f} nm^-3")
print(f"neutral line: start {line_formula(0):.2f}, end {line_end:.2f} nm")
print(f"neutral line from simulation {line_ref:.2f} nm")
print(f"neutral line vanishes at {t_vanish:.1f} s")
print("Equal D: error of u / initial amplitude; mean acid left")
for name in laws:
    print(f"  {name}: {law_error[name]:.1e}; {acid_left[name]:.5f} nm^-3")
print(f"acid at neutral line, second order {acid_at_line:.5f} nm^-3")
print("largest A - max(u,0) at cell centres for k = 10, 1e3, 1e5 nm^3/s (cells too coarse for last two):")
print("  " + ", ".join(f"{e:.5f}" for e in excess) + " nm^-3")
print(f"two bases per acid: error of A-B formula / amplitude {stoich_error:.3f}")
print(f"Slow base: D_A {D:.1f}, D_B {D_slow:.1f} nm^2/s")
print(f"same u, added w0 {w0:.2f} nm^-3: change of du1/dt")
print(f"  simulated {gap_unequal:.3e}, formula {gap_formula:.3e} nm^-3/s")
print(f"base cosine amplitude at end {B1[-1]:.5f} nm^-3")
print(f"u cosine amplitude: simulated {u1[-1]:.5f}, formula {u1_formula:.5f} nm^-3")
print("k (nm^3/s): neutral line; u amplitude; distance to instant limit (understated at large k)")
for k in slow_line:
    print(f"  {k:.0f}: {slow_line[k]:.2f} nm; {slow_mode[k]:.5f} nm^-3; "
          f"{limit_error[k]:.1e}")
print("Neglected effects on the neutral line")
print(f"slower base: {slow_line[k_neut] - line_ref:+.2f} nm")
print(f"acid loss {loss_rate:.0e} s^-1: {shift_loss:+.2f} nm")
print(f"common D from {0.5 * D:.1f} to {1.5 * D:.1f} nm^2/s: {shift_profile:+.2f} nm")
print(f"1 K hotter, {E_act:.1f} eV: D x {D_ratio:.3f}, {shift_kelvin:+.2f} nm")
print(f"noise of u: formula {noise:.2e}, sampled {noise_sampled:.2e} nm^-3")
print(f"slope of u at line {slope:.2e} nm^-4, line spread {noise / slope:.2f} nm")
print("all assertions hold")
```

It prints:

```
pitch 80 nm, bake time 60 s, bake T 383.15 K
mean acid a 0.040 nm^-3 = 0.0664 mol/L
base b 0.030 nm^-3 = 0.0498 mol/L, modulation m 0.8
D 1.0 nm^2/s, neutralization constant 10 nm^3/s
wavenumber q 0.07854 nm^-1
diffusion length sqrt(2Dt) 10.95 nm
exponent D q^2 t 0.3701, decay factor 0.6907
amplitude of u: start 0.0320, end 0.02210 nm^-3
neutral line: start 24.05, end 25.98 nm
neutral line from simulation 25.98 nm
neutral line vanishes at 188.6 s
Equal D: error of u / initial amplitude; mean acid left
  second order: 3.3e-05; 0.01339 nm^-3
  saturating: 3.3e-05; 0.01386 nm^-3
  third order: 3.3e-05; 0.01446 nm^-3
  patchy, fading: 3.3e-05; 0.01574 nm^-3
acid at neutral line, second order 0.00349 nm^-3
largest A - max(u,0) at cell centres for k = 10, 1e3, 1e5 nm^3/s (cells too coarse for last two):
  0.00332, 0.00057, 0.00004 nm^-3
two bases per acid: error of A-B formula / amplitude 0.469
Slow base: D_A 1.0, D_B 0.2 nm^2/s
same u, added w0 0.01 nm^-3: change of du1/dt
  simulated -4.904e-05, formula -4.935e-05 nm^-3/s
base cosine amplitude at end -0.00729 nm^-3
u cosine amplitude: simulated 0.02423, formula 0.02423 nm^-3
k (nm^3/s): neutral line; u amplitude; distance to instant limit (understated at large k)
  0: 25.98 nm; 0.02210 nm^-3; 2.4e-01
  10: 27.20 nm; 0.02423 nm^-3; 1.4e-01
  1000: 28.84 nm; 0.02417 nm^-3; 3.5e-02
  100000: 29.22 nm; 0.02417 nm^-3; 4.0e-03
Neglected effects on the neutral line
slower base: +1.22 nm
acid loss 1e-03 s^-1: -0.30 nm
common D from 0.5 to 1.5 nm^2/s: +0.95 nm
1 K hotter, 1.0 eV: D x 1.082, +0.20 nm
noise of u: formula 9.95e-04, sampled 9.12e-04 nm^-3
slope of u at line 1.55e-03 nm^-4, line spread 0.64 nm
all assertions hold
```
